# Tetragonal distortion of barium titanate from its polarization

## Problem

Barium titanate, BaTiO₃, is cubic at high temperature. Near room temperature it is tetragonal and carries a spontaneous polarization $P$ along one of the former cube axes, called $z$ here. The cell edge along $z$ is $c$; the two edges across it are $a$. Given

$$P=0.26\ \mathrm{C/m^2}\quad(26\ \mathrm{\mu C/cm^2}),\qquad Q_{11}-Q_{12}=0.153\ \mathrm{m^4/C^2},$$

where $Q_{11}$ and $Q_{12}$ are the electrostriction coefficients along and across the polarization, predict the distortion $c/a-1$.

The crystal is a single domain, free of stress, with no macroscopic electric field inside. Strains are measured from the cubic cell that the crystal would have at the same temperature with $P=0$. An extension is positive. The polarization is an input: the task is to find the shape that goes with it, not to explain why it appears.

## First estimate by scaling

Reversing $P$ turns the crystal into its mirror image, with the same cell edges. The distortion is therefore even in $P$, and for small $P$ it should start as $P^2$. The coefficient $Q$ has the unit $\mathrm{m^4/C^2}$, so $QP^2$ is a pure number, as a strain must be. Hence

$$\frac ca-1\sim QP^2 .$$

With $P^2=0.0676\ \mathrm{C^2/m^4}$ and a $Q$ between 0.1 and 0.2 $\mathrm{m^4/C^2}$, the distortion is of the order of 0.01. Scaling cannot say which combination of $Q_{11}$ and $Q_{12}$ enters, nor whether a factor such as 2 or ½ stands in front. For that the strains themselves are needed.

## Solution

**Which strains are allowed.** Let $e_1,e_2,e_3$ be the relative extensions along $x,y,z$. Inversion of the cubic parent changes $P$ to $-P$ but leaves every strain unchanged. A term $e=tP$ would then require $t=-t$, so $t=0$. The lowest possible term is quadratic.

With $P$ along $z$, three more symmetries of the cube leave $P$ as it is:

- The mirror $x\to-x$ reverses the shears $e_{xy}$ and $e_{xz}$, so both vanish.
- The mirror $y\to-y$ reverses $e_{yz}$, so it vanishes too.
- A quarter turn about $z$ exchanges $e_1$ and $e_2$, so they are equal.

Two coefficients remain:

$$e_3=Q_{11}P^2,\qquad e_1=e_2=Q_{12}P^2. \tag{1}$$

Terms in $P^4$ are also allowed by symmetry. They are left out here, and the given data do not fix their size.

**Where the coefficients come from.** With the shears equal to zero, the part of the energy density that depends on strain is

$$f=\frac{c_{11}}2(e_1^2+e_2^2+e_3^2)+c_{12}(e_1e_2+e_2e_3+e_3e_1)-q_{11}e_3P^2-q_{12}(e_1+e_2)P^2 .$$

The first two terms are the elastic cost, with stiffnesses $c_{11}$ and $c_{12}$. The last two are the gain from deforming a polarized crystal. The stress along each axis is the derivative of $f$ with respect to that strain. Setting the stresses along $z$ and $x$ to zero, with $e_2=e_1$, gives

$$c_{11}e_3+2c_{12}e_1=q_{11}P^2, \tag{2}$$

$$(c_{11}+c_{12})e_1+c_{12}e_3=q_{12}P^2. \tag{3}$$

Subtract (3) from (2). The coefficient of $e_3$ becomes $c_{11}-c_{12}$, and that of $e_1$ becomes $2c_{12}-c_{11}-c_{12}=-(c_{11}-c_{12})$. Therefore

$$e_3-e_1=\frac{q_{11}-q_{12}}{c_{11}-c_{12}}\,P^2,\qquad\text{so}\qquad Q_{11}-Q_{12}=\frac{q_{11}-q_{12}}{c_{11}-c_{12}} .$$

The given difference thus measures how strongly polarization drives a change of shape, divided by the stiffness against that change. A uniform swelling, with $e_1=e_3$, drops out.

**From strains to edges.** If the parent edge is $a_0$, then $c=a_0(1+e_3)$ and $a=a_0(1+e_1)$. In the ratio $a_0$ cancels:

$$\frac ca-1=\frac{1+e_3}{1+e_1}-1=\frac{e_3-e_1}{1+e_1}=\frac{(Q_{11}-Q_{12})P^2}{1+Q_{12}P^2}. \tag{4}$$

This is the full answer for the strains (1). To first order in strain the denominator is 1, and the two given numbers suffice:

$$\frac ca-1\simeq(Q_{11}-Q_{12})P^2=0.153\times0.0676=0.0103 .$$

The predicted distortion is about one percent.

**The denominator.** Equation (4) also needs $Q_{12}$ by itself. A rough typical value $Q_{11}=0.110\ \mathrm{m^4/C^2}$ gives $Q_{12}=0.110-0.153=-0.043\ \mathrm{m^4/C^2}$. Then

$$e_3=0.110\times0.0676=0.00744,\qquad e_1=-0.043\times0.0676=-0.00291 .$$

The crystal lengthens along $P$ and contracts across it. Equation (4) gives

$$\frac ca-1=\frac{0.010343}{1-0.002907}=0.010373 .$$

With a rough parent edge of 0.400 nm, the edges are $c=0.403$ nm and $a=0.399$ nm, a difference of about 0.004 nm.

## Comparison of the two

Scaling found the right power of $P$ and the right order of magnitude. The solution adds that the relevant coefficient is the difference $Q_{11}-Q_{12}$ and that the prefactor is 1. Because $Q_{12}$ is negative here, the contraction across $P$ adds to the extension along it: using $Q_{11}P^2$ alone would give 0.74 percent instead of 1.03 percent.

The denominator in (4) raises the first-order result by only 0.3 percent of its value. A correction of similar size and opposite sign, about $-0.2$ percent relative to (4), comes from the definition of strain. If the coefficients refer to the finite strain $\eta=e+e^2/2$, then $(1+e)^2=1+2\eta$, and

$$\frac ca-1=\sqrt{\frac{1+2Q_{11}P^2}{1+2Q_{12}P^2}}-1=0.010350 .$$

Neither refinement matters for the present data. Since the distortion varies as $P^2$, a polarization 5 percent larger raises it by $1.05^2-1=10.25$ percent of its value. The uncertainty of $P$ and of the coefficients deserves attention before the second order in strain does.

## Switching and piezoelectric response

Reversing $P$ leaves $P^2$, and hence the final shape, unchanged. Turning $P$ by 90 degrees is different: an edge that had length $c$ becomes an edge of length $a$. The relative change of length along the old polar axis is

$$\frac ac-1=-1.03\ \text{percent}.$$

A small field $E$ along $P$ produces a strain without switching. To find it, and to include a small tensile stress $\sigma$ along $z$, write the energy at given field and stress as

$$g=g_0(P)-\sigma Q_{11}P^2-\tfrac12s_{11}\sigma^2-EP,$$

where $s_{11}$ is the elastic compliance. The strain is $-\partial g/\partial\sigma=Q_{11}P^2+s_{11}\sigma$, which agrees with (1) at zero stress. Equilibrium requires $\partial g/\partial P=0$, or

$$g_0'(P)=E+2Q_{11}P\sigma .$$

The curvature of $g_0$ at the spontaneous polarization defines the stress-free susceptibility $\chi$ through $g_0''=1/(\varepsilon_0\chi)$. To first order in $E$ and $\sigma$,

$$\Delta P=\varepsilon_0\chi E+2Q_{11}P\varepsilon_0\chi\,\sigma. \tag{5}$$

At zero stress the change of strain is $\Delta e_3=2Q_{11}P\,\Delta P=d_{33}E$, with

$$d_{33}=2Q_{11}P\varepsilon_0\chi .$$

The piezoelectric coefficient is electrostriction linearized about a state that is already polarized. It is zero in the cubic state, where $P=0$, and it changes sign when $P$ is reversed. On heating towards the cubic phase it does not follow $P$ down: in Landau models of BaTiO₃ the susceptibility $\chi$ grows faster than $P$ falls, and $d_{33}$ rises. A rough value $\chi=170$ gives $d_{33}=86$ pm/V. At 10 kV/cm, which is $10^6$ V/m, the extension is $8.6\times10^{-5}$, about 120 times smaller than the strain of a 90-degree switch. The same field raises $c/a$ by $1.2\times10^{-4}$, about 1 percent of the spontaneous distortion.

## When the free-crystal result fails

**Uniaxial stress.** A stress $\sigma$ along $z$ adds $\sigma$ to the right side of (2). At fixed $P$ the subtraction above then gives an extra $\sigma/(c_{11}-c_{12})$ in $e_3-e_1$. If the field inside is kept at zero, as with shorted electrodes, (5) shows that the polarization also changes, by $d_{33}\sigma$. With open faces the depolarizing field suppresses this change almost entirely, and only the elastic part remains. The zero-field case is used here. Together,

$$\Delta(e_3-e_1)=\frac{\sigma}{c_{11}-c_{12}}+2(Q_{11}-Q_{12})P\,d_{33}\,\sigma .$$

This holds as long as $P$ stays along $z$. Compression along $z$ favours a 90-degree switch, which would put the shorter edge $a$ there; such switching is assumed absent. Take rough stiffnesses $c_{11}=180$ GPa and $c_{12}=90$ GPa, and a compression $\sigma=-10$ MPa. The two parts are $-1.1\times10^{-4}$ and $-0.7\times10^{-4}$, and their sum is $-1.8\times10^{-4}$. This is a reduction by nearly 2 percent of the distortion. At this stress the switched state is already lower in energy by $0.0103\times10\ \mathrm{MPa}\approx10^5\ \mathrm{J/m^3}$, as much as $PE$ for a field of 4 kV/cm. A real crystal with mobile domain walls can switch at a compression of a few MPa, so the numbers describe a single domain in which switching is prevented.

**A clamped film.** Suppose a film with $P$ normal to its surface is held by its substrate at the parent edge, so that $e_1=e_2=0$. The film is free along $z$, so (2) still holds and gives $e_3=q_{11}P^2/c_{11}$. Inserting (1) into (2) gives $q_{11}=c_{11}Q_{11}+2c_{12}Q_{12}$, so that

$$q_{11}=180\times0.110-2\times90\times0.043=12.06\ \mathrm{GPa\,m^4/C^2}.$$

At the same $P$,

$$\frac ca-1=e_3=\frac{12.06\times0.0676}{180}=0.0045 .$$

This is 0.44 of the free value. The lateral contraction is blocked, and the stress that blocks it also reduces the extension along $z$. This comparison keeps $P$ fixed. If $P$ stays normal to the film but its size can respond, the lateral tension lowers it, because $Q_{12}$ is negative, and the distortion becomes smaller still. The same tension also favours tilting $P$ part of the way towards the film plane. Because $Q_{11}$ is larger than $Q_{12}$, a tilt raises the free length in the direction of the tilt and so relieves the tension there. A full turn would overshoot and leave that direction under compression. The value 0.45 percent therefore shows the effect of clamping at an imposed $P$; it does not predict the state of a real film.

**Temperature.** Towards the hot end of the tetragonal phase the polarization falls to roughly $0.18\ \mathrm{C/m^2}$. With the same coefficients the distortion becomes $0.153\times0.18^2=0.0050$, or 0.48 of its room-temperature value.

**The real material.** The measured distortion of tetragonal BaTiO₃ near room temperature is also roughly one percent. This agreement supports the model independently only if the coefficients were not themselves obtained from the measured spontaneous strain. In devices the assumption of a free single domain can fail. A ceramic contains many domains and grains with different polar axes, so its overall change of shape is not the distortion of one cell. In a film the substrate matters: the clamped case above lowers the prediction from 1.03 to 0.45 percent even at unchanged $P$, while a substrate with another lattice edge would give another value. The one-percent prediction therefore applies to a free, single-domain crystal near room temperature. The numerical output below lists the values with their units.

## Computed values

```
Given polarization P: 0.26 C/m^2 = 26 uC/cm^2
Given Q11 - Q12: 0.153 m^4/C^2
P squared: 0.0676 C^2/m^4
First-order c/a - 1: 0.010343 = 1.03 percent
Rough Q11: 0.110 m^4/C^2
Q12 from the difference: -0.043 m^4/C^2
Rough c11: 180 GPa
Rough c12: 90 GPa
Coupling q11: 12.06 GPa m^4/C^2
Coupling q12: -1.71 GPa m^4/C^2
Strain e3 along P: 0.007436 (dimensionless)
Strain e1 = e2 across P: -0.002907 (dimensionless)
c/a - 1 from edge ratio: 0.010373 (dimensionless)
Rough parent edge a0: 0.400 nm
Long edge c: 0.40297 nm
Short edge a: 0.39884 nm
Edge difference c - a: 0.00414 nm
90-degree switching strain a/c - 1: -1.03 percent
Distortion change if P is 5 percent larger: 10.25 percent of its value
Rough susceptibility chi: 170 (dimensionless)
Piezoelectric d33: 86.1 pm/V
Neglected effects:
c/a - 1 with finite-strain Q: 0.010350 (dimensionless)
Applied field along P: 10 kV/cm
Change of e3 in field, full model: 8.561e-05
Change of e3 in field, d33 E: 8.610e-05
Change of c/a in field: 1.198e-04
Uniaxial stress along P: -10 MPa
Elastic part of change in e3 - e1: -1.111e-04
Polarization part of change in e3 - e1: -6.850e-05
Change of c/a under stress, full model: -1.806e-04
Rough P near hot end of tetragonal phase: 0.18 C/m^2
First-order c/a - 1 there: 0.50 percent
Hot distortion / room-temperature distortion: 0.48
Clamped film c/a - 1, same P: 0.45 percent
Clamped distortion / free distortion: 0.44
```
